\section*{Linear divergence with vacuum thickness and charge spill-out}

\subsection*{Conventions and premises}

SI units are used, $e>0$ is the elementary charge, and the electron has charge $-e$ and free mass $m$. Replacing $\varepsilon_0$ by $1/(4\pi)$ turns every formula into Gaussian units.

\begin{enumerate}
\item A layer of zero thickness carries the charge $q$ per in-plane cell of area $A$. It is repeated along its normal $z$ with period $c$, at $z=0,\pm c,\pm 2c,\dots$. A uniform background of density $-q/(Ac)$ neutralises the cell. There is no polarisable medium.
\item The charge of the layer has a periodic areal density with Fourier coefficients $\sigma_{\mathbf G}$, where $\sigma_{\mathbf 0}=q/A$. It is spread in the plane so that $\sum_{\mathbf G\neq \mathbf 0}|\sigma_{\mathbf G}|^2/G$ converges. This density does not change with $c$.
\item The highest occupied electron level of the layer lies at a depth $D>0$ below the plane-averaged electrostatic energy $-e\phi(0)$ at the layer. $D$ does not depend on $c$.
\item An electron in the vacuum feels the plane-averaged electrostatic potential alone, and its wave function vanishes at the layers.
\item The total energy is a mean-field functional, differentiable in fractional occupations, to which Janak's theorem applies: the derivative with respect to an occupation is the corresponding level.
\end{enumerate}

\subsection*{Statement}

\textbf{(a) Linear divergence.} The plane-averaged electrostatic energy per cell is
\begin{equation}
E_{\rm pa}(c)=\frac{q^2c}{24\,\varepsilon_0A}
\qquad\left(\text{Gaussian: }\frac{\pi q^2c}{6A}\right).
\label{eq:energy}
\end{equation}
The full electrostatic energy is $E(c)=E_{\rm pa}(c)+E_\infty+R(c)$, where $E_\infty$ is independent of $c$ and $R(c)$ decays exponentially.

\textbf{(b) Potential drop.} The plane-averaged potential between two layers is a parabola. Between layer and mid-vacuum the electron energy changes in magnitude by
\begin{equation}
\Delta(c)=\frac{e|q|c}{8\,\varepsilon_0A}
\qquad\left(\text{Gaussian: }\frac{\pi e|q|c}{2A}\right).
\label{eq:drop}
\end{equation}

\textbf{(c) Spill-out.} For $q<0$ the vacuum is a potential well for electrons. Its lowest level, the ghost level, lies below $-e\phi(0)$ by
\begin{equation}
B(c)=\Delta(c)-\nu\hbar\omega,\qquad
\omega^2=\frac{e|q|}{\varepsilon_0Acm},
\label{eq:ghost}
\end{equation}
where $\nu>1/2$ is the smallest root of
\begin{equation}
{}_1F_1\!\left(\frac14-\frac{\nu}{2};\frac12;X\right)=0,
\qquad X=\frac{m\omega c^2}{4\hbar}.
\label{eq:kummer}
\end{equation}
There is one period $c^*$ at which $B(c^*)=D$. For $c>c^*$ the energy falls when a sufficiently small fraction of an electron per cell passes from the layer into the vacuum. The condition $\Delta>D$ is necessary for this but not sufficient, so that
\begin{equation}
c^*>c_0=\frac{8\,\varepsilon_0AD}{e|q|}.
\label{eq:naive}
\end{equation}
For $q>0$ no electrons spill out.

\subsection*{Proof of (a) and (b)}

\textbf{Potential.} For $0<z<c$ the background is the sole charge, and Poisson's equation for the plane average reads $\phi''=q/(\varepsilon_0Ac)$. Mirror symmetry about $z=c/2$ requires $\phi'(c/2)=0$. Two integrations give
\begin{equation}
\phi(z)=\phi(c/2)+\frac{q}{2\varepsilon_0Ac}\left(z-\frac c2\right)^2 .
\label{eq:parabola}
\end{equation}
The field at $z=0^+$ is $-\phi'(0^+)=q/(2\varepsilon_0A)$, and by symmetry it is the opposite at $z=0^-$. The jump $q/(\varepsilon_0A)$ is the one that Gauss's law demands. Setting $z=0$ gives $\phi(0)-\phi(c/2)=qc/(8\varepsilon_0A)$, and multiplication of its magnitude by $e$ gives \eqref{eq:drop}.

\textbf{Energy.} The mean of $(z-c/2)^2$ over a period is $c^2/12$, while its value at the layer is $c^2/4$. Hence
\begin{equation}
\phi(0)-\langle\phi\rangle=\frac{q}{2\varepsilon_0Ac}\left(\frac{c^2}{4}-\frac{c^2}{12}\right)=\frac{qc}{12\,\varepsilon_0A}.
\end{equation}
The energy is half the integral of charge density times potential. The layer contributes $q\phi(0)/2$ and the background $-q\langle\phi\rangle/2$. Their sum is \eqref{eq:energy}. A constant added to $\phi$ cancels, because the cell is neutral.

\textbf{Lateral part.} The background is uniform and has no component with $\mathbf G\neq\mathbf 0$. For such a component a single layer at $z=0$ produces the potential $\sigma_{\mathbf G}e^{-G|z|}/(2\varepsilon_0G)$: it solves $\phi_{\mathbf G}''=G^2\phi_{\mathbf G}$ away from the layer, and its slope jumps by $-\sigma_{\mathbf G}/\varepsilon_0$. Summing over all layers at the position of one of them gives the factor
\begin{equation}
\sum_{n=-\infty}^{\infty}e^{-G|n|c}=\coth\frac{Gc}{2}=1+\frac{2}{e^{Gc}-1}.
\label{eq:coth}
\end{equation}
The lateral energy per cell is therefore
\begin{equation}
\frac{A}{4\varepsilon_0}\sum_{\mathbf G\neq\mathbf 0}\frac{|\sigma_{\mathbf G}|^2}{G}\left(1+\frac{2}{e^{Gc}-1}\right)=E_\infty+R(c).
\end{equation}
The first term in the bracket gives $E_\infty$, the second gives $R$. With $G_1$ the length of the shortest nonzero $\mathbf G$,
\begin{equation}
0\le R(c)\le\frac{2}{e^{G_1c}-1}\,E_\infty .
\label{eq:remainder}
\end{equation}
This proves (a).

\textbf{Consequences.} At fixed $A$ the energy has no limit for $c\to\infty$. The difference $E-E_{\rm pa}$ does have one, and it approaches that limit exponentially. If instead $A$ grows in proportion to $c^2$, then \eqref{eq:energy} shows that $E_{\rm pa}$ falls as $1/c$.

\subsection*{Proof of (c)}

\textbf{The well.} Let $q=-|q|$. From \eqref{eq:parabola} the electron energy relative to its value at the layer is
\begin{equation}
V(z)=-e[\phi(z)-\phi(0)]=-\Delta+\frac12m\omega^2\left(z-\frac c2\right)^2,
\end{equation}
with $\omega$ from \eqref{eq:ghost}. Motion in the plane adds a non-negative kinetic energy, so the lowest state is uniform in the plane.

\textbf{The level.} Put $\xi=(z-c/2)\sqrt{m\omega/\hbar}$ and write the energy as $-\Delta+\nu\hbar\omega$. The Schr\"odinger equation becomes
\begin{equation}
-\frac12\psi''+\frac12\xi^2\psi=\nu\psi .
\label{eq:osc}
\end{equation}
The ground state in a symmetric well is even. Insert $\psi=e^{-\xi^2/2}w(s)$ with $s=\xi^2$. Equation \eqref{eq:osc} turns into
\begin{equation}
s\,w''+\left(\frac12-s\right)w'-\left(\frac14-\frac\nu2\right)w=0 .
\end{equation}
This is Kummer's equation. The solution that makes $\psi$ even and regular at $\xi=0$ is $w={}_1F_1(1/4-\nu/2;1/2;s)$. At the layers $\xi^2=m\omega c^2/(4\hbar)=X$, and $\psi=0$ there gives \eqref{eq:kummer}. The smallest root belongs to the ground state.

\textbf{Lower bound on $\nu$.} Continued by zero beyond the layers, $\psi$ is a trial function for the oscillator on the whole line, whose ground-state energy is $\hbar\omega/2$. It differs from the Gaussian ground state, so the variational principle gives $\nu>1/2$. Hence $B<\Delta$.

\textbf{One threshold.} Put $u=z/c$ and let $\chi(u)$ be normalised on $0<u<1$ with $\chi(0)=\chi(1)=0$. Since $V=-4\Delta\,u(1-u)$, the variational principle reads
\begin{equation}
-B(c)=\min_\chi\left[\frac{\hbar^2}{2mc^2}\int_0^1|\chi'|^2du-\frac{e|q|c}{2\varepsilon_0A}\int_0^1u(1-u)|\chi|^2du\right].
\label{eq:rayleigh}
\end{equation}
Take the minimising $\chi$ for one period and use it as a trial function for a larger one. Both terms in the bracket become smaller, so $B$ increases strictly with $c$. It is continuous, because the coefficients are continuous and the potential is bounded.

For $c\to0$ the kinetic term is at least $\hbar^2\pi^2/(2mc^2)$ and the potential term is at least $-\Delta$. Thus $B\to-\infty$. For large $c$ the trial function $\chi=\sqrt2\sin\pi u$ has $\int_0^1u(1-u)|\chi|^2du=1/6+1/(2\pi^2)$ and yields
\begin{equation}
B(c)\ge\left(\frac23+\frac{2}{\pi^2}\right)\Delta(c)-\frac{\hbar^2\pi^2}{2mc^2}.
\end{equation}
The right-hand side grows without bound. Hence $B$ takes the value $D$ at one period $c^*$ and exceeds $D$ for every larger period. At $c^*$ one has $\Delta>B=D$, which is \eqref{eq:naive}.

\textbf{Energy gain.} Transfer $f$ electrons per cell from the highest occupied level, at $-e\phi(0)-D$, to the ghost level, at $-e\phi(0)-B$. Janak's theorem gives
\begin{equation}
\left.\frac{dE_{\rm tot}}{df}\right|_{f=0}=D-B(c).
\end{equation}
For $c<c^*$ this is positive, and a small transfer costs energy. For $c>c^*$ it is negative, and the state with the whole charge in the layer is not the minimum of the functional. In the minimum part of the charge then lies in the vacuum, premise 2 fails, and subtracting \eqref{eq:energy} with the nominal $q$ no longer isolates $E_\infty$.

\textbf{Positive charge.} For $q>0$ the potential energy $V=+4\Delta\,u(1-u)$ is non-negative. Every vacuum level then lies above $-e\phi(0)$, hence above the occupied level at $-e\phi(0)-D$. This completes the proof.

\textbf{Equation for the threshold.} At $c^*$ one has $\nu\hbar\omega=\Delta-D$. Inserting this into \eqref{eq:kummer} leaves one equation for the period,
\begin{equation}
{}_1F_1\!\left(\frac14-\frac{\Delta(c)-D}{2\hbar\omega(c)};\frac12;\frac{m\omega(c)c^2}{4\hbar}\right)=0,
\label{eq:onset}
\end{equation}
and $c^*$ is its smallest root above $c_0$: a root at a period $c>c_0$ means that some even level of the well equals $-D$, higher levels also fall strictly with $c$ by the min--max form of \eqref{eq:rayleigh}, and the lowest level reaches $-D$ first.

\subsection*{Illustration: singly negative S vacancy in a $5\times5$ MoS$_2$ monolayer}

One vacancy per cell carries $q=-e$. The in-plane lattice constant is that of bulk 2H MoS$_2$, $a=3.16$~\AA{} (300 K; listed by arXiv:1605.07067), and the monolayer is assumed to keep it. The hexagonal $5\times5$ cell has the area
\begin{equation}
A=25\,\frac{\sqrt3}{2}\,a^2=216.2\ \text{\AA}^2 .
\end{equation}
The depth of the occupied defect level is an assumed model parameter, $D=3.5$~eV. With the zero-thickness layer of premise 1, the results below belong to this model.

By \eqref{eq:energy} the energy rises by 0.0349 eV per \AA{} of period. Between $c=15$~\AA{} and $c=40$~\AA{} this amounts to 0.872 eV, if the charge stays in the layer. The shortest in-plane reciprocal vector has length $G_1=4\pi/(5\sqrt3\,a)$. At the smallest period the factor $2/(e^{G_1c}-1)$ in \eqref{eq:remainder} is 0.00204, so $R$ is below one per cent of $E_\infty$ over the whole range.

Equations \eqref{eq:energy}--\eqref{eq:kummer} give the following values, with $E_{\rm pa}$ evaluated for the whole charge in the layer.

\begin{center}
\begin{tabular}{ccccc}
$c$ (\AA) & $E_{\rm pa}$ (eV) & $\Delta$ (eV) & $\nu\hbar\omega$ (eV) & $B$ (eV)\\ \hline
15 & 0.523 & 1.57 & 0.338 & 1.23\\
25 & 0.872 & 2.62 & 0.253 & 2.36\\
35 & 1.22 & 3.66 & 0.213 & 3.45\\
40 & 1.39 & 4.18 & 0.200 & 3.99
\end{tabular}
\end{center}

At $c=35$~\AA{} the drop $\Delta$ exceeds $D$, but the ghost level is still above the defect level, since $B<D$. At $c=40$~\AA{} one has $B>D$, and part of the charge spills into the vacuum. The drop alone reaches $D$ at $c_0=33.5$~\AA. Equation \eqref{eq:onset} places the threshold at
\begin{equation}
c^*=35.5\ \text{\AA}.
\end{equation}
In this model the linear term \eqref{eq:energy} can therefore be subtracted with $q=-e$ for periods from 15~\AA{} up to $c^*$, and not beyond.